# Why Guided-Mode X-Ray Reflectivity Dips Need Absorption or Another Loss: a program that tests the result

```python
"""Result under test: between the film and substrate critical angles a
lossless film on a thick substrate has specular reflectivity R = 1, and
its leaky resonances become dips only when flux is lost.
Depth equation: psi'' + (k0^2 - V + i W) psi = 0, z into the sample.
k0: normal vacuum wavenumber; V: optical potential; W: absorption term.
Index n = 1 - delta + i beta, time factor exp(-i omega t), s polarization.
V omits beta^2, which is far below delta. Lengths are in nm.
S: integral of |psi|^2 for unit incident amplitude."""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import toeplitz
from scipy.optimize import brentq

energy_kev = 8.05
thickness = 100.0
delta_f, beta_f = 3.5e-6, 5.0e-9
delta_s, beta_s = 7.6e-6, 1.7e-7
wavelength = const.h * const.c / (energy_kev * 1e3 * const.e) * 1e9
k = 2 * np.pi / wavelength
Vf, Vs = [k**2 * x * (2 - x) for x in (delta_f, delta_s)]
Wf = 2 * k**2 * (1 - delta_f) * beta_f
Ws = 2 * k**2 * (1 - delta_s) * beta_s
K = np.sqrt(Vs - Vf)


def degrees(k0):
    return np.degrees(np.arcsin(k0 / k))


def amplitude(k0, wf=0.0, ws=0.0):
    """Layer formula for the reflected amplitude."""
    q1 = np.sqrt(k0**2 - Vf + 1j * wf)
    q2 = np.sqrt(k0**2 - Vs + 1j * ws)
    r01 = (k0 - q1) / (k0 + q1)
    r12 = (q1 - q2) / (q1 + q2)
    turn = r12 * np.exp(2j * q1 * thickness)
    return (r01 + turn) / (1 + r01 * turn)


def refl(k0, wf=0.0, ws=0.0):
    return abs(amplitude(k0, wf, ws))**2


def stored(k0):
    """Closed lossless result: antinode intensity, S_film, S_silicon."""
    k1, kappa = np.sqrt(k0**2 - Vf), np.sqrt(Vs - k0**2)
    phi = np.arctan2(kappa, k1)
    chi = k1 * thickness - phi
    a2 = 4 / (np.cos(chi)**2 + (k1 / k0 * np.sin(chi))**2)
    film = a2 * (thickness / 2
                 + (np.sin(2 * chi) + np.sin(2 * phi)) / (4 * k1))
    return a2, film, a2 * np.cos(phi)**2 / (2 * kappa)


def integrate_depth(k0, potential, wf, ws, depth):
    """Direct integration from the substrate up to the surface."""
    q2 = np.sqrt(k0**2 - Vs + 1j * ws)

    def rhs(z, y):
        return [y[1], -(k0**2 - potential(z) + 1j * wf) * y[0],
                abs(y[0])**2]
    sol = solve_ivp(rhs, (depth, 0), [1 + 0j, 1j * q2, 0j],
                    method="DOP853", rtol=1e-10, atol=1e-12)
    psi, slope, integral = sol.y[:, -1]
    incoming = (psi + slope / (1j * k0)) / 2
    outgoing = (psi - slope / (1j * k0)) / 2
    norm = abs(incoming)**2
    return (outgoing / incoming, -integral.real / norm,
            1 / (2 * q2.imag * norm))


def k0_for_phase(target):
    """Find k0 at which k1*d - arctan(kappa/k1) equals target."""
    def mismatch(k1):
        kappa = np.sqrt(max(K**2 - k1**2, 0))
        return k1 * thickness - np.arctan2(kappa, k1) - target
    return np.sqrt(Vf + brentq(mismatch, 1e-9, K, xtol=1e-15)**2)


def corrugated(k0, layers, orders=9, period=2.0e4):
    """Lossless coupled waves; each layer is (V_a, V_b, thickness),
    with equal stripes of V_a and V_b. Returns specular R, total flux."""
    m = np.arange(-orders, orders + 1)
    G, kx = 2 * np.pi / period, np.sqrt(k**2 - k0**2)
    normal2 = k0**2 - 2 * kx * m * G - (m * G)**2
    j = np.arange(2 * orders + 1)
    square = toeplitz(np.where(j % 2 == 1, np.sinc(j / 2), 0.0))
    one = np.eye(len(m))
    top = np.sqrt(normal2 + 0j)
    bottom = np.sqrt(normal2 - Vs + 0j)
    Y, transfer = 1j * np.diag(bottom), one.astype(complex)
    for va, vb, t in reversed(layers):
        matrix = (np.diag(normal2) - (va + vb) / 2 * one
                  - (va - vb) / 2 * square)
        w, U = np.linalg.eigh(matrix)
        q = np.sqrt(w + 0j)
        Q = (U * q) @ U.T
        E = (U * np.exp(1j * q * t)) @ U.T
        B = np.linalg.solve(Y + 1j * Q, 1j * Q - Y)
        T = E @ B @ E
        inverse = np.linalg.inv(one + T)
        transfer = transfer @ (one + B) @ E @ inverse
        Y = 1j * Q @ (one - T) @ inverse
    incident = one[:, orders]
    D = 1j * np.diag(top)
    r = np.linalg.solve(Y + D, (D - Y) @ incident)
    t = transfer @ (incident + r)
    total = (np.sum(top.real * abs(r)**2)
             + np.sum(bottom.real * abs(t)**2)) / k0
    return abs(r[orders])**2, total


# Resonances, and an independent count from crossings of r = -1
count = int(np.floor(K * thickness / np.pi + 0.5))
resonances = [k0_for_phase((m + 0.5) * np.pi) for m in range(count)]
grid = np.linspace(np.sqrt(Vf) * (1 + 1e-7),
                   np.sqrt(Vs) * (1 - 1e-7), 40001)
r_grid = amplitude(grid)
crossings = np.sum((r_grid.imag[:-1] * r_grid.imag[1:] < 0)
                   & (r_grid.real[:-1] < 0))
assert crossings == count
max_error = np.max(abs(abs(r_grid)**2 - 1))
assert max_error < 1e-10
for value in resonances:
    assert abs(amplitude(value) + 1) < 1e-8

k_res = resonances[0]
k_off = k0_for_phase(np.pi)

# Direct integration against layer formula, stored field and flux loss
for value in (k_res, k_off, 0.5 * (k_res + k_off)):
    r, film, tail = integrate_depth(value, lambda z: Vf, 0, 0, thickness)
    assert abs(r - amplitude(value)) < 1e-7
    assert np.allclose([film, tail], stored(value)[1:], rtol=1e-6)
    r, film, tail = integrate_depth(value, lambda z: Vf, Wf, Ws, thickness)
    assert abs(r - amplitude(value, Wf, Ws)) < 1e-7
    lost = (Wf * film + Ws * tail) / value
    assert abs(1 - refl(value, Wf, Ws) - lost) < 1e-7
    h = 1e-6
    slope = np.angle(amplitude(value + h) / amplitude(value - h)) / (2 * h)
    identity = slope + np.sin(np.angle(amplitude(value))) / value
    assert np.isclose(identity, sum(stored(value)[1:]), rtol=1e-4)


# A smooth, nonuniform lossless profile still reflects everything
def graded(z):
    wave = Vf * (1 + 0.2 * np.sin(z / 9))
    return wave + (Vs - wave) * (1 + np.tanh((z - thickness) / 3)) / 2


graded_error = 0.0
for value in np.linspace(grid[0], grid[-1], 9)[1:-1]:
    r = integrate_depth(value, graded, 0, 0, thickness + 50)[0]
    graded_error = max(graded_error, abs(abs(r)**2 - 1))
assert graded_error < 1e-7

# Dips, resonance width, and the balance of leakage and absorption
a2, s_film, s_si = stored(k_res)
loss_film, loss_si = Wf * s_film / k_res, Ws * s_si / k_res
loss = loss_film + loss_si
dip_model = ((1 - loss / 4) / (1 + loss / 4))**2
R_res, R_off = refl(k_res, Wf, Ws), refl(k_off, Wf, Ws)
assert abs(dip_model - R_res) < 0.02
R_film, R_si = refl(k_res, Wf, 0), refl(k_res, 0, Ws)
assert R_film < refl(k_off, Wf, 0) and R_si < refl(k_off, 0, Ws)
width = 4 / (s_film + s_si)
half = np.mean([stored(k_res + s * width / 2)[1] for s in (-1, 1)])
assert abs(half / s_film - 0.5) < 0.1
curve = refl(grid, Wf, Ws)
minima = np.where((curve[1:-1] < curve[:-2])
                  & (curve[1:-1] < curve[2:]))[0] + 1
assert len(minima) >= 2
assert abs(grid[minima[0]] - k_res) < width / 2
scale = 4 / loss_film
R_critical = refl(k_res, scale * Wf, 0)
R_excess = refl(k_res, 4 * scale * Wf, 0)
assert R_critical < 0.03 and R_excess > R_critical + 0.05


# Scattering as a loss channel, with no absorption anywhere
def buried(sigma):
    return [(Vf, Vf, thickness - sigma), (Vf, Vs, 2 * sigma)]


rough = {}
for sigma in (0.5, 2.0):
    for name, value in (("res", k_res), ("off", k_off)):
        R, total = corrugated(value, buried(sigma))
        assert abs(total - 1) < 1e-8
        rough[name, sigma] = 1 - R
    assert rough["res", sigma] > 2 * rough["off", sigma]
finer = 1 - corrugated(k_res, buried(2.0), orders=15)[0]
assert abs(finer / rough["res", 2.0] - 1) < 0.03
surface = [(0.0, Vf, 1.0), (Vf, Vf, thickness - 0.5)]
R_surface, total = corrugated(k_res, surface)
assert abs(total - 1) < 1e-8

# Instrument, sample and Compton effects
resolution = 0.005
sigma_angle = resolution / np.sqrt(8 * np.log(2))
offset = np.linspace(-4, 4, 2001) * sigma_angle
weight = np.exp(-offset**2 / (2 * sigma_angle**2))
k_blur = k * np.sin(np.radians(degrees(k_res) + offset))
R_blur = np.average(refl(k_blur, Wf, Ws), weights=weight)
beam_mm, sample_mm = 0.05, 20.0
footprint = beam_mm * k / k_res
travel_mm = np.sqrt(k**2 - k_res**2) / k_res * (s_film + s_si) * 1e-6
r_e = const.physical_constants["classical electron radius"][0] * 1e9
thomson = 8 * np.pi / 3 * r_e**2
electron_density = 2 * np.pi * delta_f / (r_e * wavelength**2)
compton_ratio = thomson * electron_density / (2 * k * beta_f)
k_above = k * np.sin(np.radians(0.25))
R_above = refl(k_above)
assert R_above < 0.9

print(f"Photon energy: {energy_kev:.2f} keV")
print(f"Wavelength: {wavelength:.5f} nm; k: {k:.3f} nm^-1")
print(f"Film thickness: {thickness:.0f} nm")
print(f"Polymer delta: {delta_f:.2e}; beta: {beta_f:.2e}")
print(f"Silicon delta: {delta_s:.2e}; beta: {beta_s:.2e}")
print(f"Polymer critical angle: {degrees(np.sqrt(Vf)):.4f} deg")
print(f"Silicon critical angle: {degrees(np.sqrt(Vs)):.4f} deg")
print(f"K: {K:.5f} nm^-1; K*d/pi: {K * thickness / np.pi:.3f}")
print(f"Number of leaky resonances: {count}")
for m, value in enumerate(resonances):
    print(f"m={m}: angle {degrees(value):.4f} deg, "
          f"antinode intensity {stored(value)[0]:.2f}, "
          f"R with absorption {refl(value, Wf, Ws):.4f}")
print("Angles of actual R minima (deg):",
      ", ".join(f"{degrees(grid[i]):.4f}" for i in minima))
print(f"Largest lossless |R-1|, uniform film: {max_error:.1e}")
print(f"Largest lossless |R-1|, graded film: {graded_error:.1e}")
print(f"m=0 k0: {k_res:.5f} nm^-1; "
      f"k1: {np.sqrt(k_res**2 - Vf):.5f} nm^-1")
print(f"m=0 S_film: {s_film:.1f} nm; S_silicon: {s_si:.1f} nm")
print(f"W film: {Wf:.3e} nm^-2; W silicon: {Ws:.3e} nm^-2")
print(f"First-order loss, film: {loss_film:.4f}; silicon: {loss_si:.4f}")
print(f"First-order loss L, total: {loss:.4f}")
print(f"m=0 R, single-resonance estimate: {dip_model:.4f}")
print(f"m=0 R, full layer formula: {R_res:.4f}")
print(f"Off-resonance angle (chi=pi): {degrees(k_off):.4f} deg")
print(f"Off-resonance R with absorption: {R_off:.4f}")
print(f"m=0 R, film absorption only: {R_film:.4f}")
print(f"m=0 R, silicon absorption only: {R_si:.4f}")
print(f"m=0 lossless angular FWHM, narrow-resonance estimate: "
      f"{np.degrees(width / np.sqrt(k**2 - k_res**2)):.5f} deg")
print(f"m=0 lateral displacement: {travel_mm:.3f} mm")
print(f"Polymer attenuation length: {1e-6 / (2 * k * beta_f):.3f} mm")
print(f"Film beta multiplier for L=4, silicon lossless: {scale:.2f}")
print(f"R at that film beta: {R_critical:.5f}")
print(f"R at four times that film beta: {R_excess:.4f}")
for sigma in (0.5, 2.0):
    print(f"Buried roughness {sigma:.1f} nm, no absorption: "
          f"1-R at resonance {rough['res', sigma]:.3e}, "
          f"off resonance {rough['off', sigma]:.3e}")
print(f"Surface stripes, +/-0.5 nm, 1-R at resonance: {1 - R_surface:.3e}")
print("Roughness model period: 20 um")
print(f"m=0 R after {resolution:.3f} deg FWHM blur: {R_blur:.4f}")
print(f"Footprint of {beam_mm:.2f} mm beam: {footprint:.2f} mm")
print(f"Displacement / {sample_mm:.0f} mm sample length: "
      f"{travel_mm / sample_mm:.4f}")
print(f"Compton upper bound / polymer absorption: {compton_ratio:.4f}")
print(f"Lossless R at 0.2500 deg, above silicon edge: {R_above:.4f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Photon energy: 8.05 keV
Wavelength: 0.15402 nm; k: 40.795 nm^-1
Film thickness: 100 nm
Polymer delta: 3.50e-06; beta: 5.00e-09
Silicon delta: 7.60e-06; beta: 1.70e-07
Polymer critical angle: 0.1516 deg
Silicon critical angle: 0.2234 deg
K: 0.11682 nm^-1; K*d/pi: 3.718
Number of leaky resonances: 4
m=0: angle 0.1569 deg, antinode intensity 59.74, R with absorption 0.5673
m=1: angle 0.1719 deg, antinode intensity 18.01, R with absorption 0.7933
m=2: angle 0.1938 deg, antinode intensity 10.30, R with absorption 0.8104
m=3: angle 0.2191 deg, antinode intensity 7.67, R with absorption 0.6422
Angles of actual R minima (deg): 0.1568, 0.1717, 0.1939
Largest lossless |R-1|, uniform film: 2.7e-15
Largest lossless |R-1|, graded film: 4.4e-16
m=0 k0: 0.11174 nm^-1; k1: 0.02891 nm^-1
m=0 S_film: 3234.5 nm; S_silicon: 16.2 nm
W film: 1.664e-05 nm^-2; W silicon: 5.658e-04 nm^-2
First-order loss, film: 0.4817; silicon: 0.0819
First-order loss L, total: 0.5636
m=0 R, single-resonance estimate: 0.5670
m=0 R, full layer formula: 0.5673
Off-resonance angle (chi=pi): 0.1633 deg
Off-resonance R with absorption: 0.9577
m=0 R, film absorption only: 0.6164
m=0 R, silicon absorption only: 0.9215
m=0 lossless angular FWHM, narrow-resonance estimate: 0.00173 deg
m=0 lateral displacement: 1.187 mm
Polymer attenuation length: 2.451 mm
Film beta multiplier for L=4, silicon lossless: 8.30
R at that film beta: 0.00395
R at four times that film beta: 0.2464
Buried roughness 0.5 nm, no absorption: 1-R at resonance 2.304e-03, off resonance 3.449e-04
Buried roughness 2.0 nm, no absorption: 1-R at resonance 3.348e-02, off resonance 5.107e-03
Surface stripes, +/-0.5 nm, 1-R at resonance: 4.740e-09
Roughness model period: 20 um
m=0 R after 0.005 deg FWHM blur: 0.8083
Footprint of 0.05 mm beam: 18.25 mm
Displacement / 20 mm sample length: 0.0593
Compton upper bound / polymer absorption: 0.0536
Lossless R at 0.2500 deg, above silicon edge: 0.0288
ALL CHECKS PASSED
```
